# Halving a polar hafnia slab's energy does not give face energies: test program

```python
# RESULT UNDER TEST
# The excess energy of a slab polarized along its normal fixes only the sum
# gamma_plus + gamma_minus. The split depends on how bond energy is assigned
# in space, while the up/down energy difference of a film between unlike
# electrodes does not. Halving the sum misses that difference.
# SYMBOLS
# plus / minus: face with polarization P pointing out of / into the film
# share: fraction of each Hf-O bond energy assigned to Hf (the rest to O)
# u: shift of polar oxygen rows, positive for P up; S: excess energy per area
# Lengths in nm and energies in eV inside the atomistic toy model.
# The potentials are model choices, not a fitted description of hafnia.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize, minimize_scalar, brentq
from scipy.spatial import ConvexHull

CELL = 0.51
AREA, VOLUME = CELL**2, CELL**3
U = 0.05
DEPTH, STIFF, BOND = 0.5, 15.0, 0.22
OO_STRENGTH, OO_RANGE = 0.05, 0.05
CUTOFF = 0.60
WALL_RANGE = 0.20
WALL_A, WALL_B = 0.20, 0.60
TO_SI = sc.e / 1e-18                       # eV/nm^2 to J/m^2
OXYGEN_XY = [(0.25, 0.25), (0.75, 0.75), (0.25, 0.75), (0.75, 0.25)]


def hf_xy(layer):
    return [(0, 0), (0.5, 0.5)] if layer % 2 == 0 else [(0.5, 0), (0, 0.5)]


def finish(rows, u, axis):
    data = np.array(rows, float)
    is_hf = data[:, 3] > 0.5
    pos = data[:, :3] * CELL
    polar = (~is_hf) & (np.abs(data[:, 0] - 0.25) < 1e-9)
    pos[polar, axis] -= u
    return pos, is_hf


def make_bulk(u, axis=2):
    rows = []
    for k in (0, 1):
        rows += [(x, y, k / 2, 1) for x, y in hf_xy(k)]
        rows += [(x, y, k / 2 + 0.25, 0) for x, y in OXYGEN_XY]
    return finish(rows, u, axis)


def make_slab(layers, u, axis=2, hf_shifts=(0.0, 0.0)):
    """Odd number of Hf layers; half an oxygen layer ends each face."""
    m = (layers - 1) // 2
    rows = []
    for k in range(-m, m + 1):
        rows += [(x, y, k / 2, 1) for x, y in hf_xy(k)]
        if k < m:
            rows += [(x, y, k / 2 + 0.25, 0) for x, y in OXYGEN_XY]
    for z in (-(m / 2 + 0.25), m / 2 + 0.25):
        rows += [(x, y, z, 0) for x, y in OXYGEN_XY[:2]]
    pos, is_hf = finish(rows, u, axis)
    edge = m * CELL / 2
    low = is_hf & (np.abs(pos[:, 2] + edge) < 1e-9)
    high = is_hf & (np.abs(pos[:, 2] - edge) < 1e-9)
    pos[low, 2] += hf_shifts[0]
    pos[high, 2] += hf_shifts[1]
    return pos, is_hf


def pair_sums(pos, is_hf, periodic_dims):
    """Row sums of Hf-O and O-O energies, and first moment of Hf-O bonds."""
    base = pos[:, None, :] - pos[None, :, :]
    mixed = is_hf[:, None] != is_hf[None, :]
    oxygen_pair = (~is_hf)[:, None] & (~is_hf)[None, :]
    hf_to_o = is_hf[:, None] & (~is_hf)[None, :]
    mixed_rows = np.zeros(len(pos))
    oxygen_rows = np.zeros(len(pos))
    moment = 0.0
    for image in itertools.product(range(-2, 3), repeat=periodic_dims):
        d = base.copy()
        d[..., :periodic_dims] += CELL * np.array(image)
        r = np.sqrt((d**2).sum(axis=2))
        near = (r > 1e-9) & (r < CUTOFF)
        taper = np.where(near, (1 - (r / CUTOFF)**2)**2, 0.0)
        morse = DEPTH * ((1 - np.exp(-STIFF * (r - BOND)))**2 - 1)
        v_mixed = taper * mixed * morse
        v_oxygen = (taper * oxygen_pair * OO_STRENGTH
                    * np.exp(-(r - 0.25) / OO_RANGE))
        mixed_rows += v_mixed.sum(axis=1)
        oxygen_rows += v_oxygen.sum(axis=1)
        moment += (v_mixed * hf_to_o * d[..., 2]).sum()
    return mixed_rows, oxygen_rows, moment


def wall_energies(pos, layers, bottom, top):
    edge = layers * CELL / 4
    low = -bottom * np.exp((-pos[:, 2] - edge) / WALL_RANGE)
    high = -top * np.exp((pos[:, 2] - edge) / WALL_RANGE)
    return low, high


bulk_pos, bulk_hf = make_bulk(U)
bulk_mixed, bulk_oo, bond_moment = pair_sums(bulk_pos, bulk_hf, 3)
E_FU = 0.5 * (bulk_mixed.sum() + bulk_oo.sum()) / 4


def film_excess(layers, u, bottom=0.0, top=0.0, axis=2, shifts=(0.0, 0.0)):
    """Total-energy definition; no assignment of energy to sites is used."""
    pos, is_hf = make_slab(layers, u, axis, shifts)
    mixed, oxygen, _ = pair_sums(pos, is_hf, 2)
    low, high = wall_energies(pos, layers, bottom, top)
    total = 0.5 * (mixed.sum() + oxygen.sum()) + low.sum() + high.sum()
    return (total - is_hf.sum() * E_FU) / AREA


def face_energies(layers, u, share, bottom=0.0, top=0.0, axis=2, cut=0.0):
    """Bottom and top energies from site energies and a one-period ramp."""
    pos, is_hf = make_slab(layers, u, axis)
    mixed, oxygen, _ = pair_sums(pos, is_hf, 2)
    site = np.where(is_hf, share, 1 - share) * mixed + 0.5 * oxygen
    site -= is_hf * E_FU
    ramp = np.clip((pos[:, 2] - cut) / CELL + 0.5, 0, 1)
    low, high = wall_energies(pos, layers, bottom, top)
    return np.array([((1 - ramp) * site).sum() + low.sum(),
                     (ramp * site).sum() + high.sum()]) / AREA


# Bare slab: thickness, mirror state, cut position and energy assignment.
N = 15
bare_sum = film_excess(N, U)
thick_sum = film_excess(23, U)
assert abs(bare_sum - thick_sum) < 1e-8
assert abs(bare_sum - film_excess(N, -U)) < 1e-9
shares = (0.0, 0.5, 1.0)
faces = {q: face_energies(N, U, q) for q in shares}
for q in shares:
    assert abs(faces[q].sum() - bare_sum) < 1e-9
    moved = face_energies(N, U, q, cut=0.10)
    assert np.allclose(moved, faces[q], atol=1e-8)
    assert np.allclose(face_energies(N, -U, q), faces[q][::-1], atol=1e-8)
bulk_shift = bond_moment / VOLUME
assert abs(bulk_shift) > 0.01
assert np.allclose(faces[1.0] - faces[0.0],
                   [-bulk_shift, bulk_shift], atol=1e-8)

# In-plane polarization: a symmetry exchanges the two faces of this slab.
flat_pos, flat_hf = make_bulk(U, axis=1)
flat_mixed, flat_oo, _ = pair_sums(flat_pos, flat_hf, 3)
assert abs(0.5 * (flat_mixed.sum() + flat_oo.sum()) / 4 - E_FU) < 1e-10
flat_sum = film_excess(N, U, axis=1)
for q in shares:
    flat = face_energies(N, U, q, axis=1)
    assert np.allclose(flat, flat_sum / 2, atol=1e-8)

# A term c.n in the surface energy vanishes on a closed polyhedron.
rng = np.random.default_rng(4)
points = rng.normal(size=(30, 3))
hull = ConvexHull(points)
corners = points[hull.simplices]
areas = 0.5 * np.linalg.norm(np.cross(corners[:, 1] - corners[:, 0],
                                      corners[:, 2] - corners[:, 0]), axis=1)
assert np.linalg.norm(areas @ hull.equations[:, :3]) < 1e-10 * areas.sum()

# Unknowns: A+, A-, B+, B-, head-to-head wall, tail-to-tail wall.
measurements = np.array([
    [1, 1, 0, 0, 0, 0], [0, 0, 1, 1, 0, 0],
    [0, 1, 1, 0, 0, 0], [1, 0, 0, 1, 0, 0],
    [2, 0, 0, 0, 0, 1], [0, 2, 0, 0, 1, 0], [0, 0, 0, 0, 1, 1]])
rank = np.linalg.matrix_rank(measurements)
assert rank == measurements.shape[1] - 1
assert not np.any(measurements @ np.array([1, -1, 1, -1, 2, -2]))

# Capacitor with electrode A at the bottom and B at the top.
s_aa = film_excess(N, U, WALL_A, WALL_A)
s_bb = film_excess(N, U, WALL_B, WALL_B)
s_up = film_excess(N, U, WALL_A, WALL_B)
s_down = film_excess(N, -U, WALL_A, WALL_B)
assert abs(s_aa + s_bb - s_up - s_down) < 1e-6
asymmetry = {}
for q in shares:
    a_minus, a_plus = face_energies(N, U, q, WALL_A, WALL_A)
    b_minus, b_plus = face_energies(N, U, q, WALL_B, WALL_B)
    asymmetry[q] = (a_plus - a_minus, b_plus - b_minus)
    assert abs(asymmetry[q][1] - asymmetry[q][0] - s_up + s_down) < 1e-6
assert abs(s_up - s_down) > 0.01
thick_difference = (film_excess(23, U, WALL_A, WALL_B)
                    - film_excess(23, -U, WALL_A, WALL_B))
difference_shift = thick_difference - (s_up - s_down)
assert abs(difference_shift) < 1e-6


def relaxed_excess(u, bottom, top):
    """Relax one outer-Hf coordinate per face; variables are in 0.01 nm."""
    def energy(x):
        return film_excess(N, u, bottom, top, shifts=0.01 * x)
    fit = minimize(energy, np.zeros(2), method="L-BFGS-B",
                   bounds=[(-5, 5)] * 2,
                   options={"eps": 1e-4, "ftol": 1e-14, "gtol": 1e-5})
    assert np.max(np.abs(fit.x)) < 4.9
    return fit.fun


r_aa = relaxed_excess(U, WALL_A, WALL_A)
r_bb = relaxed_excess(U, WALL_B, WALL_B)
r_up = relaxed_excess(U, WALL_A, WALL_B)
r_down = relaxed_excess(-U, WALL_A, WALL_B)
relaxed_residual = r_aa + r_bb - r_up - r_down
assert abs(relaxed_residual) < 1e-5        # finite-difference minimization

# Device electrostatics in SI units; oxygen has formal charge -2e.
P = 4 * 2 * sc.e * U * 1e-9 / (VOLUME * 1e-27)
THICK, EPS_R, SCREEN = 10e-9, 30.0, 0.01e-9
S_UP, S_DOWN = s_up * TO_SI, s_down * TO_SI
v_ideal = (S_UP - S_DOWN) / (2 * P)
v_relaxed = (r_up - r_down) * TO_SI / (2 * P)


def electric_energy(charge, polarization, voltage):
    return ((charge - polarization)**2 * THICK / (2 * sc.epsilon_0 * EPS_R)
            + charge**2 * SCREEN / (2 * sc.epsilon_0) - charge * voltage)


def minimum_energy(polarization, voltage):
    return minimize_scalar(electric_energy, args=(polarization, voltage),
                           bracket=(-1, 1), tol=1e-10).fun


v_screened = brentq(lambda v: S_UP - S_DOWN + minimum_energy(P, v)
                    - minimum_energy(-P, v), -5, 5)
v_formula = v_ideal * (1 + EPS_R * SCREEN / THICK)
assert abs(v_screened - v_formula) < 1e-7
short_energy = minimum_energy(P, 0)
short_formula = (P**2 * SCREEN * THICK
                 / (2 * sc.epsilon_0 * (THICK + EPS_R * SCREEN)))
assert abs(short_energy - short_formula) < 1e-9
open_energy = electric_energy(0, P, 0)
charge_short = minimize_scalar(electric_energy, args=(P, 0),
                               bracket=(-1, 1), tol=1e-10).x
depol_field = (charge_short - P) / (sc.epsilon_0 * EPS_R)
field_formula = -P * SCREEN / (sc.epsilon_0 * (THICK + EPS_R * SCREEN))
assert abs(depol_field / field_formula - 1) < 1e-5

TEMP, BREAKDOWN = 358.0, 4e8
BARRIER, MASS = 1.5, 0.2
thermal = sc.k * TEMP / (AREA * 1e-18)
tunnel_exponent = (2 * THICK * np.sqrt(2 * MASS * sc.m_e * BARRIER * sc.e)
                   / sc.hbar)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Cell edge", CELL, "nm", 2)
show("Polar oxygen shift", U, "nm", 2)
show("Hf-O well depth", DEPTH, "eV", 2)
show("Hf-O Morse stiffness", STIFF, "1/nm", 1)
show("Hf-O bond length parameter", BOND, "nm", 2)
show("O-O repulsion at 0.25 nm, before taper", OO_STRENGTH, "eV", 2)
show("O-O repulsion range", OO_RANGE, "nm", 2)
show("Pair cutoff", CUTOFF, "nm", 2)
show("Electrode A attraction", WALL_A, "eV", 2)
show("Electrode B attraction", WALL_B, "eV", 2)
show("Electrode attraction range", WALL_RANGE, "nm", 2)
print(f"Hf layers in slab: {N}")
show("Bulk energy per formula unit", E_FU, "eV")
show("Bare slab sum", bare_sum * TO_SI, "J/m^2")
show("Half of bare slab sum", bare_sum * TO_SI / 2, "J/m^2")
for q in shares:
    minus, plus = faces[q] * TO_SI
    print(f"Hf share {q:.1f}: plus {plus:.4f}, minus {minus:.4f} J/m^2")
show("Plus-face shift, share 0 to 1, from bulk", bulk_shift * TO_SI, "J/m^2")
show("In-plane polar slab: each face", flat_sum * TO_SI / 2, "J/m^2")
print(f"Bare sum shift, 15 to 23 layers: "
      f"{(thick_sum - bare_sum) * TO_SI:.1e} J/m^2")
print(f"Measurement rank / unknowns: {rank} / {measurements.shape[1]}")
show("Film A/A sum", s_aa * TO_SI, "J/m^2")
show("Film B/B sum", s_bb * TO_SI, "J/m^2")
show("Film A/B sum, P up", S_UP, "J/m^2")
show("Film A/B sum, P down", S_DOWN, "J/m^2")
show("Halving prediction for A/B, both states",
     (s_aa + s_bb) * TO_SI / 2, "J/m^2")
for q in shares:
    da, db = np.array(asymmetry[q]) * TO_SI
    print(f"Hf share {q:.1f}: delta_A {da:.4f}, delta_B {db:.4f}, "
          f"delta_B-delta_A {db-da:.4f} J/m^2")
print(f"A/B difference shift, 15 to 23 layers: "
      f"{difference_shift * TO_SI:.1e} J/m^2")
show("Polarization from formal charges", P * 100, "uC/cm^2", 2)
show("Device thickness", THICK * 1e9, "nm", 1)
show("Balancing voltage, ideal electrodes", v_ideal, "V")
show("Equivalent field", v_ideal / THICK / 1e8, "MV/cm")
show("Balancing voltage, outer Hf relaxed", v_relaxed, "V")
print(f"Relaxed sum-rule residual: {relaxed_residual * TO_SI:.1e} J/m^2")
show("Relative permittivity", EPS_R, digits=0)
show("Total screening length", SCREEN * 1e9, "nm", 2)
show("Balancing voltage with screening", v_screened, "V")
show("Depolarization energy, shorted", short_energy, "J/m^2")
show("Depolarization energy, uncompensated", open_energy, "J/m^2")
show("Depolarization field, shorted", depol_field / 1e8, "MV/cm")
show("Rough breakdown field", BREAKDOWN / 1e8, "MV/cm", 1)
show("Depolarization / breakdown field", abs(depol_field) / BREAKDOWN)
show("Temperature of use", TEMP, "K", 0)
show("Thermal energy per surface cell area", thermal, "J/m^2")
print(f"Tunnelling inputs: barrier {BARRIER:.1f} eV, mass {MASS:.1f} m_e")
show("Direct tunnelling exponent", tunnel_exponent, digits=1)
print("all assertions hold")
```

Output:

```
Cell edge: 0.51 nm
Polar oxygen shift: 0.05 nm
Hf-O well depth: 0.50 eV
Hf-O Morse stiffness: 15.0 1/nm
Hf-O bond length parameter: 0.22 nm
O-O repulsion at 0.25 nm, before taper: 0.05 eV
O-O repulsion range: 0.05 nm
Pair cutoff: 0.60 nm
Electrode A attraction: 0.20 eV
Electrode B attraction: 0.60 eV
Electrode attraction range: 0.20 nm
Hf layers in slab: 15
Bulk energy per formula unit: -2.8228 eV
Bare slab sum: 1.7719 J/m^2
Half of bare slab sum: 0.8859 J/m^2
Hf share 0.0: plus 1.1078, minus 0.6641 J/m^2
Hf share 0.5: plus 1.0291, minus 0.7428 J/m^2
Hf share 1.0: plus 0.9504, minus 0.8215 J/m^2
Plus-face shift, share 0 to 1, from bulk: -0.1573 J/m^2
In-plane polar slab: each face: 0.8726 J/m^2
Bare sum shift, 15 to 23 layers: -1.8e-14 J/m^2
Measurement rank / unknowns: 5 / 6
Film A/A sum: 0.5217 J/m^2
Film B/B sum: -1.9788 J/m^2
Film A/B sum, P up: -0.6181 J/m^2
Film A/B sum, P down: -0.8391 J/m^2
Halving prediction for A/B, both states: -0.7286 J/m^2
Hf share 0.0: delta_A 0.5541, delta_B 0.7752, delta_B-delta_A 0.2210 J/m^2
Hf share 0.5: delta_A 0.3968, delta_B 0.6178, delta_B-delta_A 0.2210 J/m^2
Hf share 1.0: delta_A 0.2395, delta_B 0.4605, delta_B-delta_A 0.2210 J/m^2
A/B difference shift, 15 to 23 layers: 1.1e-09 J/m^2
Polarization from formal charges: 48.31 uC/cm^2
Device thickness: 10.0 nm
Balancing voltage, ideal electrodes: 0.2288 V
Equivalent field: 0.2288 MV/cm
Balancing voltage, outer Hf relaxed: 0.2960 V
Relaxed sum-rule residual: 3.6e-10 J/m^2
Relative permittivity: 30
Total screening length: 0.01 nm
Balancing voltage with screening: 0.2356 V
Depolarization energy, shorted: 0.1280 J/m^2
Depolarization energy, uncompensated: 4.3936 J/m^2
Depolarization field, shorted: -0.5298 MV/cm
Rough breakdown field: 4.0 MV/cm
Depolarization / breakdown field: 0.1324
Temperature of use: 358 K
Thermal energy per surface cell area: 0.0190 J/m^2
Tunnelling inputs: barrier 1.5 eV, mass 0.2 m_e
Direct tunnelling exponent: 56.1
all assertions hold
```
